\section*{Highest degeneracies enforced by small irreps}

\begin{enumerate}
\item At the point H of $Ia\bar3d$ the single-valued small irreps have dimensions 2, 2, 2 and 6. Time reversal does not double the last, so six is the highest degeneracy enforced there for spinless states.
\item At the point A of $P4/ncc$, and equally at A of $P4_2/mbc$, there is one spinor small irrep. Its dimension is 4, and time reversal doubles it to 8.
\item A nonmagnetic band insulator with either tetragonal group has a multiple of 8 electrons per primitive cell.
\end{enumerate}

\subsection*{Conventions and generators}

An element $g=\{R|\tau\}$ maps $r$ to $Rr+\tau$, so that
\begin{equation}\label{eq:mult}
\{R|\tau\}\{R'|\tau'\}=\{RR'\,|\,\tau+R\tau'\}.
\end{equation}
Coordinates are in units of the conventional cell edges, and $E$ is the identity. A lattice translation $t$ multiplies a Bloch state by $e^{-ik\cdot t}$. The little group of $k$ consists of the elements that leave $k$ unchanged up to a reciprocal lattice vector, and their rotation parts form the little co-group $P_k$. A small irrep is an irreducible unitary representation of the little group in which translations act by the Bloch phase. The same letter denotes an element and its operator.

Put $\epsilon=+1$ for single-valued (spinless) states and $\epsilon=-1$ for spinors. On spinors a rotation by $\theta$ about the unit vector $n$ carries the matrix $\exp(-i\theta\,n\cdot\sigma/2)$, with $\sigma$ the Pauli matrices, and the inversion carries the unit matrix. A rotation by $2\pi$ therefore acts as $\epsilon$. Time reversal $T$ is antiunitary, commutes with the space-group operators and obeys $T^2=\epsilon$.

The Hamiltonian is taken to commute with the space group and with $T$. Where $-k$ is equivalent to $k$, each energy level is then a direct sum of minimal subspaces invariant under the little group and $T$. Their dimensions are the enforced degeneracies.

\paragraph{The cubic group.} $Ia\bar3d$ is generated by the body-centred lattice and by the following maps of $(x,y,z)$:
\begin{equation}\label{eq:cubic}
\begin{aligned}
X&:\ (x+\tfrac12,\,-y+\tfrac12,\,-z), & Y&:\ (-x,\,y+\tfrac12,\,-z+\tfrac12),\\
C&:\ (z,\,x,\,y), & S&:\ (-y+\tfrac14,\,-x+\tfrac14,\,-z+\tfrac14),\\
W&:\ (-x,\,-y,\,-z).
\end{aligned}
\end{equation}
We write $Z=XY$, which gives $(-x+\tfrac12,-y,z-\tfrac12)$. At H, $k=2\pi(0,0,1)$, the Bloch phase is $+1$ for integer translations and $-1$ for centring translations. This pattern is real and invariant under the cubic operations, so $-k$ is equivalent to $k$ and $P_k=O_h$, of order 48. The products $X^aY^bC^mS^nW^l$, with $m=0,1,2$ and the other exponents 0 or 1, contain each rotation part once.

\paragraph{The tetragonal groups.} Both have a primitive lattice and three further generators:
\begin{equation}\label{eq:tetra}
\begin{array}{c|cc}
 & P4/ncc & P4_2/mbc\\ \hline
U & (-y,\,x,\,z) & (-y,\,x,\,z+\tfrac12)\\
V & (x+\tfrac12,\,-y+\tfrac12,\,-z) & (x+\tfrac12,\,-y+\tfrac12,\,-z)\\
W & (-x+\tfrac12,\,-y+\tfrac12,\,-z+\tfrac12) & (-x,\,-y,\,-z)
\end{array}
\end{equation}
At A, $k=\pi(1,1,1)$, the Bloch phase is $(-1)^{t_1+t_2+t_3}$. It is real and invariant under the tetragonal operations, so $-k$ is again equivalent to $k$, and $P_k=D_{4h}$, of order 16. The products $U^mV^nW^l$, with $m=0,\dots,3$ and $n,l=0,1$, contain each rotation part once.

\subsection*{Route 1: regular classes and characters}

Choosing one element $g$ for each $R$ turns a small irrep into a projective irrep of $P_k$. If $R$ and $R'$ commute, \eqref{eq:mult} shows that the operators obey $gg'=c(g,g')\,g'g$, with
\begin{equation}\label{eq:c}
c(g,g')=s\,e^{-ik\cdot t(g,g')},\qquad t(g,g')=(R-1)\tau'-(R'-1)\tau .
\end{equation}
The spin sign $s$ is $\epsilon$ if the proper parts of $R$ and $R'$ are twofold rotations about perpendicular axes, and $+1$ otherwise. Being a scalar commutator, $c$ is multiplicative in each argument. A class of $P_k$ is called regular if, for a member $g$, $c(g,g')=1$ for every $g'$ whose rotation part commutes with that of $g$.

By Schur's theory of projective representations, the number of inequivalent small irreps equals the number of regular classes. The projective regular representation contains each irrep as often as its dimension $d_i$, so the dimensions and characters $\chi_i$ satisfy
\begin{equation}\label{eq:sum}
\sum_i d_i^2=|P_k|,\qquad \sum_i d_i\,\chi_i(g)=0\quad(R\neq E).
\end{equation}

For $-k$ equivalent to $k$, Herring's criterion decides the effect of time reversal through the indicator
\begin{equation}\label{eq:herring}
\nu_i=\frac1{|P_k|}\sum_{R\in P_k}\chi_i(g^2)\in\{+1,0,-1\}.
\end{equation}
If $\nu_i=\epsilon$, the degeneracy stays $d_i$. If $\nu_i=-\epsilon$, two copies of the irrep join. If $\nu_i=0$, the irrep joins its inequivalent complex conjugate.

Multiply \eqref{eq:herring} by $d_i$ and sum over $i$. By \eqref{eq:sum} the terms with $R^2\neq E$ drop out. For $R^2=E$ the operator $g^2$ is a scalar $\eta(g)$, which leaves
\begin{equation}\label{eq:rule}
\sum_i d_i\nu_i=\sum_{R^2=E}\eta(g),\qquad \eta(g)=s'\,e^{-ik\cdot(1+R)\tau}.
\end{equation}
Here $s'=\epsilon$ for twofold rotations and mirrors, and $s'=1$ for the identity and the inversion. Another choice of $g$ changes its operator by a sign at most, and conjugation leaves a scalar unchanged, so $\eta$ is constant on each class.

\subsubsection*{H of $Ia\bar3d$, with $\epsilon=+1$}

The inversion commutes with all of $O_h$, and \eqref{eq:c} gives $t(g,W)=2\tau$. This is an integer vector for $X$, $Y$, $C$ and $W$, and the centring vector $(\tfrac12,\tfrac12,\tfrac12)$ for $S$. Hence
\begin{equation}
c(X^aY^bC^mS^nW^l,\,W)=(-1)^n ,
\end{equation}
and no element with $n=1$ is regular. The elements with $n=0$ fill six classes, those of $E$, $Z$, $C$, $W$, $ZW$ and $CW$.

\begin{itemize}
\item The class of $E$ is regular.
\item The centraliser of $Z$ in $O_h$ is generated by $X$, $S$ and $W$. The vectors $t(Z,X)=(-1,-1,-1)$, $t(Z,S)=(0,0,-1)$ and $t(Z,W)=(1,0,-1)$ are integer, so this class is regular.
\item The centraliser of $C$, and that of $CW$, is generated by $C$ and $W$. Both have $\tau=0$, so both classes are regular.
\item The classes of $W$ and $ZW$ are not regular, because $c(W,S)=-1$ and $c(ZW,S)=c(Z,S)\,c(W,S)=-1$.
\end{itemize}

There are thus four small irreps. The determinant of $SW=-WS$ gives $(-1)^{d_i}=1$, so $d_i=2e_i$ with positive integers $e_i$, and \eqref{eq:sum} becomes
\begin{equation}
e_1^2+e_2^2+e_3^2+e_4^2=12 .
\end{equation}
Four terms taken from 1 and 4 add up to 4, 7, 10, 13 or 16. One term must therefore be 9, and the other three are then 1. The dimensions are $2,2,2,6$.

The classes with $R^2=E$ are those of $E$, $W$, $Z$, $ZW$, $S$ and $SW$, with 1, 1, 3, 3, 6 and 6 members. The vector $(1+R)\tau$ is integer for the first five and equals $(\tfrac12,\tfrac12,\tfrac12)$ for $SW$. Equation \eqref{eq:rule} gives
\begin{equation}\label{eq:ruleH}
\sum_i d_i\nu_i=1+1+3+3+6-6=8 .
\end{equation}
The three two-dimensional irreps contribute at most 6, so the six-dimensional one has $\nu=+1=\epsilon$ and is not doubled. The others reach at most 4 on doubling, which proves statement 1.

\subsubsection*{A of $P4/ncc$ and $P4_2/mbc$, with $\epsilon=-1$}

The rotation parts of $W$ and $U^2$ commute with all of $D_{4h}$. Equation \eqref{eq:c} gives
\begin{equation}
\begin{array}{c|cc|cc}
(g,g') & t\ \text{in}\ P4/ncc & t\ \text{in}\ P4_2/mbc & s & c\\ \hline
(U,W) & (-1,0,0) & (0,0,1) & +1 & -1\\
(V,W) & (1,0,-1) & (1,1,0) & +1 & +1\\
(V,U^2) & (1,1,0) & (1,1,-2) & -1 & -1
\end{array}
\end{equation}
The translations differ between the groups, but their Bloch phases agree. Using also $c(W,U^2)=c(W,U)^2=1$, we find for $g=U^mV^nW^l$
\begin{equation}
c(g,W)=(-1)^m,\qquad c(g,U^2)=(-1)^n .
\end{equation}
A regular element thus needs $m$ even and $n=0$, which leaves $E$, $U^2$, $W$ and $U^2W$. Of these, $U^2$ anticommutes with $V$, while $W$ and $U^2W$ anticommute with $U$. The identity is the single regular class, so there is one spinor irrep, with $d^2=16$ and $d=4$.

The classes with $R^2=E$ have the following vectors $(1+R)\tau$ and scalars $\eta$:
\begin{equation}
\begin{array}{c|c|cc|c}
g & \text{members} & P4/ncc & P4_2/mbc & \eta\\ \hline
E & 1 & (0,0,0) & (0,0,0) & +1\\
W & 1 & (0,0,0) & (0,0,0) & +1\\
U^2 & 1 & (0,0,0) & (0,0,2) & -1\\
U^2W & 1 & (-1,-1,0) & (0,0,0) & -1\\
V & 2 & (1,0,0) & (1,0,0) & +1\\
VW & 2 & (0,0,-1) & (0,1,0) & +1\\
UV & 2 & (0,0,0) & (0,0,0) & -1\\
UVW & 2 & (-1,1,-1) & (-1,1,1) & +1
\end{array}
\end{equation}
For both groups \eqref{eq:rule} reads
\begin{equation}
4\nu=1+1-1-1+2+2-2+2=4 .
\end{equation}
Thus $\nu=+1=-\epsilon$, and two copies of the irrep join into an eightfold level. This proves statement 2.

\subsection*{Route 2: operator algebra and eigenvectors}

This route diagonalises commuting generators and follows how the remaining generators permute their eigenspaces.

\subsubsection*{H of $Ia\bar3d$, with $\epsilon=+1$}

Composing the maps \eqref{eq:cubic} shows that $C^3$, $S^2$, $W^2$ and $(SC)^2$ are the identity and that $CXC^{-1}=Y$. The squares $X^2$ and $Y^2$ are integer translations. The pairs $(XY,YX)$, $(CYC^{-1},XY)$ and $(SXS^{-1},Y)$ differ by the integer translations $(1,-1,-1)$, $(0,0,1)$ and $(0,-1,0)$. Moving $W$ past a generator costs the translation $2\tau$, which is a centring vector for $S$ and an integer vector for the others. On Bloch states at H, therefore,
\begin{equation}\label{eq:algH}
\begin{gathered}
X^2=Y^2=C^3=S^2=W^2=1,\qquad XY=YX=Z,\\
CXC^{-1}=Y,\quad CYC^{-1}=Z,\quad SXS=Y,\quad SCS=C^{-1},\\
WX=XW,\quad WY=YW,\quad WC=CW,\quad WS=-SW .
\end{gathered}
\end{equation}
These relations reduce any product of generators to one of the 48 ordered products, with a definite sign. Any unitary matrices that obey them consequently define a small representation.

Diagonalise $X$, $Y$, $Z$ and $W$ together. Since $Z=XY$, the eigenvalues of $(X,Y,Z)$ are $(1,1,1)$ or one of the three arrangements of $(-1,-1,1)$. The operator $C$ permutes these arrangements cyclically and keeps $W$. The operator $S$ exchanges the values of $X$ and $Y$ and reverses $W$. The triple $(1,1,1)$ is never mixed with the others, so an irrep belongs to one of two cases.

In the first case the irrep contains a vector $\psi$ with $(X,Y,Z)=(-1,-1,1)$ and $W=1$. The six vectors $C^mS^n\psi$ lie in six different joint eigenspaces, and $C$ and $S$ permute them transitively. They span an irreducible space on which \eqref{eq:algH} fixes every matrix, so there is at most one such irrep. It exists, because with $R_g$ the $3\times3$ rotation part of $g$ the matrices
\begin{equation}
X=R_X\otimes1,\quad Y=R_Y\otimes1,\quad C=R_C\otimes1,\quad S=R_S\otimes\sigma_x,\quad W=1\otimes\sigma_z
\end{equation}
obey \eqref{eq:algH}.

In the second case $X=Y=1$. Choose $\psi$ with $W\psi=\psi$ and $C\psi=\mu\psi$, where $\mu^3=1$. Then $S\psi$ has $W=-1$ and $C=\mu^*$, and in the basis $\psi,S\psi$
\begin{equation}
C=\begin{pmatrix}\mu&0\\0&\mu^*\end{pmatrix},\qquad S=\sigma_x,\qquad W=\sigma_z .
\end{equation}
These matrices obey \eqref{eq:algH} and are irreducible. The three values of $\mu$ give three inequivalent irreps, since $\mu$ is the eigenvalue of $C$ on the vector with $W=1$. The dimensions are again $2,2,2,6$.

Time reversal keeps the real eigenvalues of $X$, $Y$ and $W$ and sends $\mu$ to $\mu^*$. It therefore joins the irreps with $\mu=e^{\pm2\pi i/3}$ into a fourfold level. For $\mu=1$, and for the six-dimensional irrep, $T$ maps the eigenspace of $\psi$ to itself. Because $T^2=1$, the vector $\psi+T\psi$ is invariant under $T$, and if it vanishes then $i\psi$ is invariant. Starting from this invariant vector gives a basis fixed by $T$, so neither irrep is doubled. The enforced degeneracies at H are 2, 4 and 6.

\subsubsection*{A of $P4/ncc$ and $P4_2/mbc$, with $\epsilon=-1$}

Compose the maps \eqref{eq:tetra}, quoting $P4/ncc$ first where the groups differ. The element $U^4$ is the translation $(0,0,0)$ or $(0,0,2)$, $V^2$ is the translation $(1,0,0)$, and $(UV)^2$ has no translation. Each of these three also contains a rotation by $2\pi$, whereas $W^2$ is the identity. The product $UW$ differs from $WU$ by $(-1,0,0)$ or $(0,0,1)$, and $VW$ differs from $WV$ by $(1,0,-1)$ or $(1,1,0)$. Both groups therefore give the same algebra,
\begin{equation}\label{eq:algA}
U^4=-1,\quad V^2=W^2=1,\quad UV=-VU^{-1},\quad UW=-WU,\quad VW=WV,
\end{equation}
which reduces any product to one of the 16 ordered products, with a definite sign.

The eigenvalues of $U$ are among the four roots of $\lambda^4=-1$. By \eqref{eq:algA}, $W$ maps the eigenspace of $\lambda$ onto that of $-\lambda$, $V$ maps it onto that of $-\lambda^*$, and $VW$ onto that of $\lambda^*$. These are all four roots, so every representation contains the four with equal multiplicity.

Take $U\psi=\lambda\psi$ with $\lambda=e^{i\pi/4}$. The vectors $\psi$, $W\psi$, $V\psi$, $VW\psi$ span an invariant space, on which
\begin{equation}\label{eq:matA}
U=\mathrm{diag}(\lambda,-\lambda,-\lambda^*,\lambda^*),\qquad V=\sigma_x\otimes1,\qquad W=1\otimes\sigma_x .
\end{equation}
These matrices obey \eqref{eq:algA} and contain no free parameter. There is thus one spinor irrep, of dimension 4.

Time reversal sends the eigenvalue $\lambda$ to $\lambda^*$, and $VW$ sends it back. The antiunitary operator $\Theta=TVW$ therefore maps each eigenspace of $U$ to itself, and
\begin{equation}
\Theta^2=T^2V^2W^2=-1 .
\end{equation}
For any vector $\varphi$, antiunitarity gives $\langle\varphi|\Theta\varphi\rangle=\langle\Theta^2\varphi|\Theta\varphi\rangle=-\langle\varphi|\Theta\varphi\rangle$, so $\varphi$ and $\Theta\varphi$ are orthogonal. The orthogonal complement of such a pair is again invariant under $\Theta$. Within an energy level each of the four eigenspaces thus has the same even dimension, and the dimension of the level is a multiple of 8.

The value 8 is attained by two copies of \eqref{eq:matA} with $T=(VW\otimes i\sigma_y)K$, where $K$ is complex conjugation and $\sigma_y$ acts on the copy index. This $T$ commutes with $U$, $V$ and $W$ and squares to $-1$.

\subsection*{Consequences for degeneracy and filling}

Equation \eqref{eq:sum} implies $d\le\sqrt{|P_k|}$. A crystallographic point group has at most 48 elements, so no small irrep of any space group exceeds the dimension 6 found at H. In the two tetragonal groups $d\le4$ at every $k$, and an antiunitary symmetry at most doubles a dimension. The eightfold level at A is thus the highest degeneracy these groups enforce anywhere in the zone.

For independent electrons each spinor band holds one electron per primitive cell. A band insulator with $N$ electrons per cell has a gap above band $N$ at every $k$, including A. Its occupied states at A are then a sum of complete levels, and either route gives
\begin{equation}\label{eq:fill}
N\equiv0\pmod 8 ,
\end{equation}
which is statement 3.

Consider a model oxide with assumed space group $P4_2/mbc$, an assumed 4 formula units per cell and an assumed 36 electrons per formula unit in the bands counted. It has $N=144$, which is 18 groups of eight, so \eqref{eq:fill} permits a gap. With one electron fewer per formula unit and the symmetry unchanged, $N=140$ leaves the remainder 4 on division by 8. Bands $N$ and $N+1$ then belong to the same level at A, and the model cannot be a band insulator. A model with $P4/ncc$ and the same counts obeys the same conclusions.

\subsection*{What each route assumes}

\paragraph{Shared premises.} Both routes use the generators \eqref{eq:cubic} and \eqref{eq:tetra}, the Bloch phase, the spin matrices and a Hamiltonian that commutes with the space group and with $T$. The result at H is for spinless states. The result at A is for spinors and holds for any spin--orbit coupling with this symmetry. Neither route excludes that two minimal subspaces share an energy.

\paragraph{Route 1.} It takes as given Schur's count of regular classes, the relations \eqref{eq:sum} and Herring's criterion. Its inputs are the scalars $c$ and $\eta$, and it needs no representation matrix. It fixes the dimensions because the sum of squares has a single solution in each case. For the two-dimensional irreps at H, \eqref{eq:ruleH} leaves the indicators $(1,0,0)$ and $(1,1,-1)$ both possible.

\paragraph{Route 2.} It takes as given the simultaneous diagonalisation of commuting unitary operators. It needs complete sets of relations, supplied by the reduction to ordered products, and proofs of existence, supplied by the explicit matrices. It uses no character theorem, so its dimensions check \eqref{eq:sum} independently: $3\cdot2^2+6^2=48$ and $4^2=16$. Its pairing of two irreps at H selects the indicators $(1,0,0)$.

\paragraph{The filling rule.} Equation \eqref{eq:fill} adds the premises of independent electrons and of a gap above band $N$ at every $k$. It is a necessary condition, derived from the levels at A alone. If $T$ is dropped and the space group kept, those levels have dimensions divisible by 4, and the same argument requires $N$ to be a multiple of 4.